# Hellmann-Feynman Forces and Floating Basis Functions in Minimal-Basis H2: a program that tests the result

```python
"""Hellmann-Feynman force and energy derivative for minimal-basis RHF H2.

Nuclei are at z = -R/2, +R/2; one s function is centred at each of -c/2, +c/2.
Result under test: F_HF = -dE/dR at fixed c differs from the total force when
c = R, but equals the total force when c is chosen so that dE/dc = 0 (Hurley).
alpha: Gaussian exponent; S: overlap; u = S/(1+S). Positive force is outward.
Hartree atomic units are used throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import erf
from pyscf import gto

alpha = 0.4
R0 = 1.4
GAUSSIAN = [[0, [alpha, 1.0]]]


def slope(f, x, h=5e-3):
    """Five-point numerical first derivative."""
    return (8*(f(x+h) - f(x-h)) - (f(x+2*h) - f(x-2*h))) / (12*h)


def potential(r, p):
    """Potential of a unit Gaussian cloud of exponent p."""
    if abs(r) < 1e-2:
        x = p*r*r
        return 2*np.sqrt(p/np.pi)*(1 - x/3 + x*x/10 - x**3/42)
    return erf(np.sqrt(p)*r)/r


def field(r, p):
    """Minus the radial derivative of the cloud potential."""
    if abs(r) < 1e-2:
        x = p*r*r
        return 2*np.sqrt(p/np.pi)*p*r*(2/3 - 2*x/5 + x*x/7)
    return (erf(np.sqrt(p)*r)/r**2
            - 2*np.sqrt(p/np.pi)*np.exp(-p*r*r)/r)


def bond_weight(c):
    S = np.exp(-alpha*c*c/2)
    return S/(1 + S)


def energy(R, c):
    u = bond_weight(c)
    p = 2*alpha
    kinetic = 3*alpha - alpha**2*c**2*u
    attraction = -2*((1-u)*(potential((R-c)/2, p) + potential((R+c)/2, p))
                     + 2*u*potential(R/2, p))
    w0 = potential(0.0, alpha)
    repulsion = (0.5*(1-u)**2*(w0 + potential(c, alpha)) + u*u*w0
                 + 2*u*(1-u)*potential(c/2, alpha))
    return kinetic + attraction + repulsion + 1/R


def force_parts(R, c):
    """Nuclear, own-cloud, far-cloud and bond-cloud forces."""
    u = bond_weight(c)
    p = 2*alpha
    return np.array([1/R**2, -(1-u)*field((R-c)/2, p),
                     -(1-u)*field((R+c)/2, p), -2*u*field(R/2, p)])


def hf_force(R, c):
    return force_parts(R, c).sum()


def centre_gradient(R, c):
    """Derivative of the energy with respect to c at fixed R."""
    u = bond_weight(c)
    du = -alpha*c*u*(1-u)
    p = 2*alpha
    near, far = (R-c)/2, (R+c)/2
    w0 = potential(0.0, alpha)
    kinetic = -2*alpha**2*c*u - alpha**2*c**2*du
    attraction = -2*((1-u)*(field(near, p) - field(far, p))/2
                     + du*(2*potential(R/2, p) - potential(near, p)
                           - potential(far, p)))
    repulsion = (-0.5*(1-u)**2*field(c, alpha)
                 - u*(1-u)*field(c/2, alpha)
                 + du*(-(1-u)*(w0 + potential(c, alpha)) + 2*u*w0
                       + 2*(1-2*u)*potential(c/2, alpha)))
    return kinetic + attraction + repulsion


def floated(R):
    return brentq(lambda c: centre_gradient(R, c), 0.5*R, 1.2*R, xtol=1e-13)


def nuclear_matrix(mol, nuclei):
    V = np.zeros((2, 2))
    for z in nuclei:
        with mol.with_rinv_origin((0.0, 0.0, z)):
            V -= mol.intor('int1e_rinv')
    return V


def scf(nuclei, centres, basis):
    """General RHF for two electrons; nuclei and centres are independent."""
    mol = gto.M(atom=[('H', (0.0, 0.0, float(z))) for z in centres],
                basis={'H': basis}, unit='Bohr', verbose=0)
    S = mol.intor('int1e_ovlp')
    h = mol.intor('int1e_kin') + nuclear_matrix(mol, nuclei)
    eri = mol.intor('int2e')
    D = np.ones((2, 2))/(1 + S[0, 1])
    for _ in range(200):
        F = (h + np.einsum('ijkl,kl->ij', eri, D)
             - 0.5*np.einsum('ikjl,kl->ij', eri, D))
        orbital = eigh(F, S)[1][:, 0]
        new = 2*np.outer(orbital, orbital)
        change = np.max(np.abs(new - D))
        D = new
        if change < 1e-11:
            break
    assert change < 1e-11
    F = (h + np.einsum('ijkl,kl->ij', eri, D)
         - 0.5*np.einsum('ikjl,kl->ij', eri, D))
    E = 0.5*np.sum(D*(h + F)) + 1/abs(nuclei[1] - nuclei[0])
    return E, D, mol


def scf_energy(R, c, basis=GAUSSIAN):
    return scf((-R/2, R/2), (-c/2, c/2), basis)[0]


def field_quadrature(R, c):
    """Electrostatic force from the orbital density around the right nucleus."""
    x, wx = np.polynomial.legendre.leggauss(180)
    t, wt = np.polynomial.legendre.leggauss(80)
    r = 6*(x + 1)
    rr, tt = np.meshgrid(r, t, indexing='ij')
    z = R/2 + rr*tt
    rho2 = rr**2*(1 - tt**2)
    norm = (2*alpha/np.pi)**0.75
    left = norm*np.exp(-alpha*(rho2 + (z + c/2)**2))
    right = norm*np.exp(-alpha*(rho2 + (z - c/2)**2))
    density = (left + right)**2/(1 + np.exp(-alpha*c*c/2))
    return 1/R**2 + 2*np.pi*np.einsum('i,j,ij->', 6*wx, wt, density*tt)


# Closed expressions against general SCF and direct quadrature
for R, c in [(1.4, 1.4), (1.4, 1.2), (2.0, 1.8), (3.0, 3.1)]:
    assert abs(energy(R, c) - scf_energy(R, c)) < 1e-9
    assert abs(hf_force(R, c) - field_quadrature(R, c)) < 1e-8
    numerical = slope(lambda s: scf_energy(R, s), c)
    assert abs(centre_gradient(R, c) - numerical) < 1e-7

# Attached functions: the moving centres contribute to the derivative
true_attached = -slope(lambda R: scf_energy(R, R), R0)
hf_attached = hf_force(R0, R0)
pulay = -centre_gradient(R0, R0)
assert abs(true_attached - hf_attached - pulay) < 1e-7
assert abs(true_attached - hf_attached) > 1e-3

# Floated functions: total derivative of the reoptimized energy
c0 = floated(R0)
hf_floated = hf_force(R0, c0)
true_floated = -slope(lambda R: scf_energy(R, floated(R)), R0)
assert abs(true_floated - hf_floated) < 1e-7
assert energy(R0, c0) < energy(R0, R0)
scan = [energy(R0, c) for c in np.linspace(0.05*R0, 1.5*R0, 200)]
assert energy(R0, c0) <= min(scan) + 1e-12


def one_nucleus_energy(shift):
    """Move only the right nucleus and optimize both centres separately."""
    nuclei = (-R0/2, R0/2 + shift)
    result = minimize(lambda s: scf(nuclei, s, GAUSSIAN)[0],
                      [-c0/2, c0/2], method='Nelder-Mead',
                      options={'xatol': 1e-6, 'fatol': 1e-13, 'maxiter': 400})
    return result.fun


step = 1e-3
one_nucleus_force = -(one_nucleus_energy(step)
                      - one_nucleus_energy(-step))/(2*step)
assert abs(one_nucleus_force - hf_floated) < 5e-6

# Second derivatives still require the response of the centres
E_RR = -slope(lambda R: hf_force(R, c0), R0)
E_Rc = -slope(lambda c: hf_force(R0, c), c0)
E_cc = slope(lambda c: centre_gradient(R0, c), c0)
full_hessian = E_RR - E_Rc**2/E_cc
direct_hessian = (-scf_energy(R0+0.02, floated(R0+0.02))
                  + 16*scf_energy(R0+0.01, floated(R0+0.01))
                  - 30*scf_energy(R0, c0)
                  + 16*scf_energy(R0-0.01, floated(R0-0.01))
                  - scf_energy(R0-0.02, floated(R0-0.02)))/(12*0.01**2)
assert abs(full_hessian - direct_hessian) < 1e-5
curvature_attached = slope(lambda c: centre_gradient(R0, c), R0)
newton_c = R0 - centre_gradient(R0, R0)/curvature_attached

# Bond lengths from three force conditions
R_true = brentq(lambda R: hf_force(R, R) - centre_gradient(R, R), 1.3, 2.0)
R_hf = brentq(lambda R: hf_force(R, R), 1.3, 2.0)
R_float = brentq(lambda R: hf_force(R, floated(R)), 1.3, 2.0)
assert scf_energy(R_true, R_true) < min(scf_energy(R_true+d, R_true+d)
                                       for d in (-0.02, 0.02))


# The same comparison for contracted STO-3G functions
def sto_floated(R):
    return brentq(lambda c: slope(lambda s: scf_energy(R, s, 'sto-3g'), c),
                  0.8*R, 1.1*R, xtol=1e-10)


def sto_hf_force(R, c):
    """Differentiate only the nuclear operators, with the density frozen."""
    _, D, mol = scf((-R/2, R/2), (-c/2, c/2), 'sto-3g')
    return -slope(lambda X: np.sum(D*nuclear_matrix(mol, (-X/2, X/2)))
                  + 1/X, R)


sto_c = sto_floated(R0)
sto_hf_att = sto_hf_force(R0, R0)
sto_true_att = -slope(lambda R: scf_energy(R, R, 'sto-3g'), R0)
sto_hf_flo = sto_hf_force(R0, sto_c)
sto_true_flo = -slope(lambda R: scf_energy(R, sto_floated(R), 'sto-3g'), R0)
assert abs(sto_hf_att - sto_true_att) > 1e-3
assert abs(sto_hf_flo - sto_true_flo) < 2e-6

print("Units: length bohr, energy hartree, force hartree/bohr")
print(f"alpha = {alpha:.3f} bohr^-2; R = {R0:.3f} bohr")
for name, c in [("attached", R0), ("floated", c0)]:
    u = bond_weight(c)
    parts = force_parts(R0, c)
    print(f"{name}: c = {c:.6f} bohr, S = {u/(1-u):.6f}")
    print(f"  charge per centre {1-u:.6f} e, bond cloud {2*u:.6f} e")
    print(f"  energy {energy(R0, c):.8f} hartree")
    print(f"  nuclear force {parts[0]:+.6f} hartree/bohr")
    print(f"  own-cloud force {parts[1]:+.6f} hartree/bohr")
    print(f"  far-cloud force {parts[2]:+.6f} hartree/bohr")
    print(f"  bond-cloud force {parts[3]:+.6f} hartree/bohr")
    print(f"  Hellmann-Feynman {parts.sum():+.6f} hartree/bohr")
    total = true_attached if name == "attached" else true_floated
    print(f"  total derivative force {total:+.6f} hartree/bohr")
print(f"attached Pulay force {pulay:+.6f} hartree/bohr")
force_unit = physical_constants['atomic unit of force'][0]*1e9
print(f"attached HF minus true {(-pulay)*force_unit:+.4f} nN")
print(f"inward shift per centre {(R0-c0)/2:+.6f} bohr")
print(f"energy lowering {energy(R0,R0)-energy(R0,c0):.8f} hartree")
print(f"attached E_cc {curvature_attached:.6f} hartree/bohr^2")
print(f"one-step Newton c {newton_c:.6f} bohr")
print(f"one-nucleus test force {one_nucleus_force:+.6f} hartree/bohr")
print("R (bohr); attached HF, attached true, floated (hartree/bohr); c* (bohr)")
for R in (1.4, 2.0, 3.0):
    c = floated(R)
    true = hf_force(R, R) - centre_gradient(R, R)
    derivative = -slope(lambda X: scf_energy(X, floated(X)), R)
    assert abs(hf_force(R, c) - derivative) < 1e-7
    print(f"{R:.1f}; {hf_force(R,R):+.6f}, {true:+.6f}, "
          f"{hf_force(R,c):+.6f}; {c:.6f}")
print(f"bond length, attached true force zero {R_true:.6f} bohr")
print(f"bond length, attached HF force zero {R_hf:.6f} bohr")
print(f"bond length, floated force zero {R_float:.6f} bohr")
print(f"floated E_RR {E_RR:.6f} hartree/bohr^2")
print(f"floated E_Rc {E_Rc:.6f} hartree/bohr^2")
print(f"floated E_cc {E_cc:.6f} hartree/bohr^2")
print(f"full second derivative {full_hessian:.6f} hartree/bohr^2")
print(f"STO-3G attached HF force {sto_hf_att:+.6f} hartree/bohr")
print(f"STO-3G attached true force {sto_true_att:+.6f} hartree/bohr")
print(f"STO-3G floated c {sto_c:.6f} bohr")
print(f"STO-3G inward shift per centre {(R0-sto_c)/2:+.6f} bohr")
print(f"STO-3G floated HF force {sto_hf_flo:+.6f} hartree/bohr")
print(f"STO-3G floated true force {sto_true_flo:+.6f} hartree/bohr")
print("PASS")
```

It prints:

```
Units: length bohr, energy hartree, force hartree/bohr
alpha = 0.400 bohr^-2; R = 1.400 bohr
attached: c = 1.400000 bohr, S = 0.675704
  charge per centre 0.596764 e, bond cloud 0.806472 e
  energy -0.97617020 hartree
  nuclear force +0.510204 hartree/bohr
  own-cloud force -0.000000 hartree/bohr
  far-cloud force -0.191474 hartree/bohr
  bond-cloud force -0.241464 hartree/bohr
  Hellmann-Feynman +0.077266 hartree/bohr
  total derivative force +0.061957 hartree/bohr
floated: c = 1.317913 bohr, S = 0.706538
  charge per centre 0.585982 e, bond cloud 0.828036 e
  energy -0.97678197 hartree
  nuclear force +0.510204 hartree/bohr
  own-cloud force -0.012935 hartree/bohr
  far-cloud force -0.190812 hartree/bohr
  bond-cloud force -0.247921 hartree/bohr
  Hellmann-Feynman +0.058536 hartree/bohr
  total derivative force +0.058536 hartree/bohr
attached Pulay force -0.015309 hartree/bohr
attached HF minus true +1.2613 nN
inward shift per centre +0.041044 bohr
energy lowering 0.00061178 hartree
attached E_cc 0.201282 hartree/bohr^2
one-step Newton c 1.323942 bohr
one-nucleus test force +0.058537 hartree/bohr
R (bohr); attached HF, attached true, floated (hartree/bohr); c* (bohr)
1.4; +0.077266, +0.061957, +0.058536; 1.317913
2.0; -0.117528, -0.125205, -0.124837; 1.976982
3.0; -0.071261, -0.143228, -0.128900; 2.826036
bond length, attached true force zero 1.505578 bohr
bond length, attached HF force zero 1.528935 bohr
bond length, floated force zero 1.501531 bohr
floated E_RR 0.951333 hartree/bohr^2
floated E_Rc -0.221872 hartree/bohr^2
floated E_cc 0.171787 hartree/bohr^2
full second derivative 0.664774 hartree/bohr^2
STO-3G attached HF force +0.049693 hartree/bohr
STO-3G attached true force -0.028454 hartree/bohr
STO-3G floated c 1.294199 bohr
STO-3G inward shift per centre +0.052901 bohr
STO-3G floated HF force -0.031655 hartree/bohr
STO-3G floated true force -0.031655 hartree/bohr
PASS
```
